# Chebyshev Degree of Thermal and Real-Time Propagators: Square Root Against Linear: a numerical check

```python
"""Chebyshev degree of thermal and real-time propagators.

Result under test: for a spectrum of width W starting at E0, the degree needed
for exp(-beta (H-E0)) with maximum error eps is close to
sqrt(beta W) erfcinv(eps), which tends to sqrt(beta W ln(1/eps)) for small eps
while beta W >> ln(1/eps). For exp(-i H t) it is W t/2 to leading order.
Symbols: z = beta W/2, tau = W t/2 (hbar = 1), x = cos(theta) in [-1, 1] is
the scaled energy, K is the highest Chebyshev degree kept.
"""
import numpy as np
from scipy import constants as const
from scipy.fft import dct
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import airy, erfcinv, ive, jv

EPS = 1e-6
LOG = np.log(1 / EPS)
GRID = 2**15
COS = np.cos(np.pi * np.arange(GRID + 1) / GRID)


def chebyshev_coefficients(values):
    """Coefficients from samples of the function, no Bessel functions used."""
    c = dct(values, type=1) / GRID
    c[0] /= 2
    c[-1] /= 2
    return c


def thermal_coefficients(z):
    return chebyshev_coefficients(np.exp(-z * (1 + COS)))


def realtime_coefficients(tau):
    return chebyshev_coefficients(np.exp(-1j * tau * COS))


def residual(c, K):
    """Omitted part of the series at all sample points."""
    rest = c.copy()
    rest[:K + 1] = 0
    signs = 1 - 2 * (np.arange(GRID + 1) % 2)
    return (dct(rest, type=1) + rest[0] + signs * rest[-1]) / 2


def interval_degree(c, eps=EPS):
    """Degree at which the maximum error on [-1, 1] falls to eps."""
    low, high = 0, GRID // 2
    assert np.abs(residual(c, low)).max() > eps
    assert np.abs(residual(c, high)).max() < eps
    while high - low > 1:
        mid = (low + high) // 2
        if np.abs(residual(c, mid)).max() > eps:
            low = mid
        else:
            high = mid
    return high


def thermal_tail_degree(z, eps):
    """Smallest K with 2 exp(-z) sum_{k>K} I_k(z) <= eps."""
    k = np.arange(int(60 + 40 * np.sqrt(z)))
    tail = 2 * np.cumsum(ive(k, z)[::-1])[::-1]
    return int(np.argmax(tail[1:] <= eps))


def rate(u):
    return u * np.arcsinh(u) - np.sqrt(1 + u * u) + 1


def thermal_bound(z, eps):
    return np.sqrt(24 / 11 * z * np.log(2 / eps))


def realtime_bound(tau, eps):
    a = np.linspace(0.01, 3, 1000)
    need = (tau * np.sinh(a) + np.log(2 / ((1 - np.exp(-a)) * eps))) / a
    return int(np.ceil(need.min())) - 1


# Series coefficients and the place of the largest thermal error
k = np.arange(400)
factor = np.where(k == 0, 1, 2)
c_th, c_rt = thermal_coefficients(100.0), realtime_coefficients(100.0)
assert np.allclose(c_th[:400], factor * (-1.0)**k * ive(k, 100.0), atol=1e-13)
phase = np.array([1, -1j, -1, 1j])[k % 4]
assert np.allclose(c_rt[:400], factor * phase * jv(k, 100.0), atol=1e-12)
for K in (10, 30, 45):
    err = np.abs(residual(c_th, K))
    assert np.isclose(err.max(), 2 * ive(np.arange(K + 1, 400), 100.0).sum(),
                      rtol=1e-6)
    assert np.isclose(err[-1], err.max(), rtol=1e-10)

# Saddle-point form and its Gaussian limit
z0, k0 = 1000.0, 100
bessel = ive(k0, z0)
saddle = np.exp(-z0 * rate(k0 / z0)) / np.sqrt(2 * np.pi * np.hypot(z0, k0))
gauss = np.exp(-k0**2 / (2 * z0)) / np.sqrt(2 * np.pi * z0)
assert abs(saddle / bessel - 1) < 5e-4
assert abs(gauss / bessel - 1) < 0.01
u = np.linspace(0.01, 1, 100)
assert np.all(rate(u) >= 11 * u**2 / 24)
print(f"Bessel check at z = {z0:.0f}, k = {k0}:")
print(f"  exp(-z) I_k = {bessel:.6e}, saddle = {saddle:.6e}")
print(f"  Gaussian = {gauss:.6e}")

# Generating functions that give the Gaussian and arcsine laws
s = 0.037
kk = np.arange(1, 1000)
assert np.isclose(ive(0, 300.0) + 2 * np.sum(ive(kk, 300.0) * np.cos(kk * s)),
                  np.exp(-300.0 * (1 - np.cos(s))), atol=1e-11)
assert np.isclose(jv(0, 300.0)**2
                  + 2 * np.sum(jv(kk, 300.0)**2 * np.cos(kk * s)),
                  jv(0, 600.0 * np.sin(s / 2)), atol=1e-11)

# Growth of both degrees on the full interval
y_airy = brentq(lambda y: quad(lambda v: airy(v)[0], y, y + 15,
                               epsabs=1e-13)[0] - EPS, 2, 12)
print(f"Tolerance eps = {EPS:.0e}, ln(1/eps) = {LOG:.4f}")
print(f"erfcinv(eps) = {erfcinv(EPS):.4f}, sqrt(ln(1/eps)) = {LOG**0.5:.4f}")
print(f"Airy tail point y = {y_airy:.4f}")
print("Interval degrees: z=tau, K thermal, K real time, Airy estimate")
thermal, realtime = [], []
sizes = [100.0, 400.0, 1600.0, 6400.0]
for size in sizes:
    kt = interval_degree(thermal_coefficients(size))
    kr = interval_degree(realtime_coefficients(size))
    estimate = size + (size / 2)**(1 / 3) * y_airy
    assert kt == thermal_tail_degree(size, EPS)
    assert abs(kt - np.sqrt(2 * size) * erfcinv(EPS)) < 2
    assert kr <= realtime_bound(size, EPS)
    thermal.append(kt)
    realtime.append(kr)
    print(f"  {size:6.0f} {kt:6d} {kr:6d} {estimate:9.1f}")
assert abs(thermal[-1] / thermal[-2] - 2) < 0.05
assert 3.8 < realtime[-1] / realtime[-2] < 4.0
excess = (sizes[-1] / 2)**(1 / 3) * y_airy
assert abs((realtime[-1] - sizes[-1]) / excess - 1) < 0.05
print(f"Last growth factors: thermal {thermal[-1] / thermal[-2]:.3f}, "
      f"real time {realtime[-1] / realtime[-2]:.3f}")

# Rigorous thermal bound and the small-eps limit
for z in (100.0, 1000.0, 10000.0):
    for eps in (1e-3, 1e-6, 1e-12):
        kappa = thermal_bound(z, eps)
        assert kappa <= z
        assert thermal_tail_degree(z, eps) <= np.ceil(kappa) - 1
z_big = 3e4
ratios = []
print(f"K / sqrt(beta W ln(1/eps)) at beta W = {2 * z_big:.0f}:")
for eps in (1e-3, 1e-6, 1e-12, 1e-50, 1e-200):
    ratios.append(thermal_tail_degree(z_big, eps)
                  / np.sqrt(2 * z_big * np.log(1 / eps)))
    print(f"  eps = {eps:.0e}: {ratios[-1]:.4f}")
assert np.all(np.diff(ratios) > 0) and abs(ratios[-1] - 1) < 0.01

# Where the square root does not hold
k_small = thermal_tail_degree(0.5, 1e-12)
root_small = np.sqrt(np.log(1e12))
assert k_small > 1.5 * root_small
print(f"beta W = 1, eps = 1e-12: K = {k_small}, root law {root_small:.2f}")
slope_theory = brentq(lambda v: rate(v) - 1, 1, 2)
k_mid = [thermal_tail_degree(z, EPS * np.exp(-z)) for z in (150.0, 600.0)]
slope = (k_mid[1] - k_mid[0]) / 450
assert abs(slope / slope_theory - 1) < 0.02
print(f"Midpoint norm: K = {k_mid[0]}, {k_mid[1]} at z = 150, 600")
print(f"  slope dK/dz = {slope:.4f}, predicted {slope_theory:.4f}")
top_error = abs(residual(c_th, thermal[0])[0])
top_value = np.exp(-200.0)
assert top_error > 1e10 * top_value
print(f"Top of spectrum, z = 100: error {top_error:.1e}, "
      f"true value {top_value:.1e}")

# Real-time lower bound: arcsine weight, and any polynomial obeys it
for c in (0.3, 0.5, 0.9):
    order = np.arange(int(c * 2000) + 1, 2400)
    weight = 2 * np.sum(jv(order, 2000.0)**2)
    assert abs(weight - 2 / np.pi * np.arccos(c)) < 3e-3
    if c == 0.9:
        print(f"Weight beyond 0.9 tau, tau = 2000: {weight:.4f}, "
              f"arcsine law {2 / np.pi * np.arccos(c):.4f}")
floor = np.sqrt(2 * np.sum(jv(np.arange(81, 400), 100.0)**2))
x = np.linspace(-1, 1, 3001)
basis = np.polynomial.chebyshev.chebvander(x, 80)
target = np.exp(-100j * x)
fit = np.linalg.lstsq(basis.astype(complex), target, rcond=None)[0]
fit_error = np.abs(basis @ fit - target).max()
series_error = np.abs(residual(c_rt, 80)).max()
assert fit_error >= floor and series_error >= floor
print(f"tau = 100, K = 80: floor {floor:.4f}, series {series_error:.4f}, "
      f"least squares {fit_error:.4f}")

# Worked example: electron in a Gaussian well on a finite-difference grid
HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
HBAR2_OVER_M = HARTREE * BOHR**2
DEPTH, LENGTH, HALF_BOX = 20.0, 2.0, 15.0


def grid_hamiltonian(h):
    n = int(round(2 * HALF_BOX / h)) + 1
    pos = np.linspace(-HALF_BOX, HALF_BOX, n)
    diagonal = HBAR2_OVER_M / h**2 - DEPTH * np.exp(-(pos / LENGTH)**2)
    off = np.full(n - 1, -HBAR2_OVER_M / (2 * h**2))
    return diagonal, off


def matrix_degrees(diagonal, off, beta):
    """Degrees found from the operator error of the matrix recursion.

    The eigenvectors form the starting block, so the largest column norm of
    the remainder is the operator norm of the error.
    """
    energy, vectors = eigh_tridiagonal(diagonal, off)
    width = energy[-1] - energy[0]
    middle = (energy[-1] + energy[0]) / 2
    z = beta * width / 2
    d, o = (diagonal - middle) * 2 / width, (off * 2 / width)[:, None]

    def apply(block):
        out = d[:, None] * block
        out[:-1] += o * block[1:]
        out[1:] += o * block[:-1]
        return out

    ct, cr = thermal_coefficients(z), realtime_coefficients(z)
    kt, kr = interval_degree(ct), interval_degree(cr)
    rest_t = vectors * np.exp(-beta * (energy - energy[0]))
    rest_r = vectors * np.exp(-1j * beta * (energy - middle))
    previous, current = apply(vectors), vectors.copy()
    last_t = last_r = -1
    for order in range(kr + 11):
        if order <= kt + 10:
            rest_t -= ct[order] * current
            if np.linalg.norm(rest_t, axis=0).max() > EPS:
                last_t = order
        rest_r -= cr[order] * current
        if order >= kr - 40 and np.linalg.norm(rest_r, axis=0).max() > EPS:
            last_r = order
        previous, current = current, 2 * apply(current) - previous
    assert last_r >= kr - 40
    assert last_t + 1 == kt
    assert 0 <= kr - (last_r + 1) <= 3
    return energy[0], width, last_t + 1, last_r + 1


print(f"Well depth {DEPTH:.0f} eV, length {LENGTH:.0f} angstrom, "
      f"box grid from -{HALF_BOX:.0f} to {HALF_BOX:.0f} angstrom")
results = {}
for h, beta in ((0.2, 1.0), (0.2, 4.0), (0.2, 16.0), (0.1, 4.0)):
    e0, width, kt, kr = matrix_degrees(*grid_hamiltonian(h), beta)
    results[h, beta] = (kt, kr)
    root = np.sqrt(beta * width * LOG)
    sharp = np.sqrt(beta * width) * erfcinv(EPS)
    assert abs(kt - sharp) < 2 and kt < root
    print(f"h = {h} angstrom, beta = {beta:.0f} /eV, t = {beta:.0f} hbar/eV")
    print(f"  E0 = {e0:.3f} eV, W = {width:.2f} eV, "
          f"beta W = {beta * width:.1f}")
    print(f"  thermal K = {kt}, erfcinv law {sharp:.1f}, root law {root:.1f}")
    print(f"  real-time K = {kr}, W t/2 = {beta * width / 2:.1f}")
    if (h, beta) == (0.2, 4.0):
        print(f"  bounds: thermal {thermal_bound(beta * width / 2, EPS):.1f}, "
              f"real time {realtime_bound(beta * width / 2, EPS)}")
        print(f"  t = {beta * const.hbar / const.e * 1e15:.3f} fs")
coarse, fine = results[0.2, 4.0], results[0.1, 4.0]
assert 1.9 < fine[0] / coarse[0] < 2.1
assert 3.5 < fine[1] / coarse[1] < 4.0
print(f"Halved spacing: thermal K x {fine[0] / coarse[0]:.3f}, "
      f"real-time K x {fine[1] / coarse[1]:.3f}")
print("all good")
```

It prints:

```
Bessel check at z = 1000, k = 100:
  exp(-z) I_k = 8.515588e-05, saddle = 8.514545e-05
  Gaussian = 8.500367e-05
Tolerance eps = 1e-06, ln(1/eps) = 13.8155
erfcinv(eps) = 3.4589, sqrt(ln(1/eps)) = 3.7169
Airy tail point y = 6.5194
Interval degrees: z=tau, K thermal, K real time, Airy estimate
     100     49    125     124.0
     400     98    439     438.1
    1600    196   1661    1660.5
    6400    391   6497    6496.1
Last growth factors: thermal 1.995, real time 3.911
K / sqrt(beta W ln(1/eps)) at beta W = 60000:
  eps = 1e-03: 0.8854
  eps = 1e-06: 0.9303
  eps = 1e-12: 0.9592
  eps = 1e-50: 0.9873
  eps = 1e-200: 0.9972
beta W = 1, eps = 1e-12: K = 9, root law 5.26
Midpoint norm: K = 235, 914 at z = 150, 600
  slope dK/dz = 1.5089, predicted 1.5089
Top of spectrum, z = 100: error 2.2e-07, true value 1.4e-87
Weight beyond 0.9 tau, tau = 2000: 0.2859, arcsine law 0.2871
tau = 100, K = 80: floor 0.6416, series 1.2176, least squares 1.1879
Well depth 20 eV, length 2 angstrom, box grid from -15 to 15 angstrom
h = 0.2 angstrom, beta = 1 /eV, t = 1 hbar/eV
  E0 = -16.004 eV, W = 396.77 eV, beta W = 396.8
  thermal K = 69, erfcinv law 68.9, root law 74.0
  real-time K = 229, W t/2 = 198.4
h = 0.2 angstrom, beta = 4 /eV, t = 4 hbar/eV
  E0 = -16.004 eV, W = 396.77 eV, beta W = 1587.1
  thermal K = 138, erfcinv law 137.8, root law 148.1
  real-time K = 842, W t/2 = 793.5
  bounds: thermal 158.5, real time 853
  t = 2.633 fs
h = 0.2 angstrom, beta = 16 /eV, t = 16 hbar/eV
  E0 = -16.004 eV, W = 396.77 eV, beta W = 6348.3
  thermal K = 276, erfcinv law 275.6, root law 296.1
  real-time K = 3251, W t/2 = 3174.1
h = 0.1 angstrom, beta = 4 /eV, t = 4 hbar/eV
  E0 = -15.997 eV, W = 1539.75 eV, beta W = 6159.0
  thermal K = 272, erfcinv law 271.5, root law 291.7
  real-time K = 3155, W t/2 = 3079.5
Halved spacing: thermal K x 1.971, real-time K x 3.747
all good
```
